# Why the Gross-Kohn kernel shifts and damps the Kohn mode

**Question**

I am computing the dipole oscillation of electrons in a parabolic quantum well, \(v(z)=\tfrac12\omega_0^2z^2\), with linear-response TDDFT. The harmonic potential theorem says that the whole density should slosh rigidly at \(\omega_0\), whatever the interaction. With the adiabatic LDA I find this. When I switch to the Gross-Kohn kernel

\[
f_{xc}(\mathbf r,\mathbf r',\omega)=f(n_0(z),\omega)\,\delta(\mathbf r-\mathbf r'),
\]

where \(f(n,\omega)\) is the long-wavelength kernel of the uniform gas, the frequency moves and becomes complex. Is this my code or the kernel? If it is the kernel, how do I calculate the shift and the damping, and how large are they?

**Answer**

It is the kernel. The theorem fixes what \(f_{xc}\) must do to a rigid displacement, and a force balance turns the failure into a formula for the frequency.

I use Hartree atomic units and time dependence \(e^{-i\omega t}\), so \(\mathrm{Im}\,\omega<0\) means decay. The system is unpolarized and uniform in the plane, the motion is along \(z\), and \(N=\int n_0\,dz\) is the density per area. A prime on \(n_0\) or on a potential means \(d/dz\).

**What the theorem demands**

Take \(N_e\) electrons in a large periodic area, with ground state \(\Psi_0\) and energy \(E_0\). Try a displaced and boosted ground state:

\[
\Psi=e^{-iE_0t-i\theta(t)+i\dot Z\sum_j z_j}\,\Psi_0(\{z_j-Z(t)\}).
\]

The time derivative \(i\partial_t\) produces \(E_0+\dot\theta-\ddot Z\sum_j z_j\), plus \(\dot Z\sum_jp_j\) acting on the displaced \(\Psi_0\). In the Hamiltonian the boost replaces \(p_j\) by \(p_j+\dot Z\), which adds \(\dot Z\sum_jp_j+\tfrac12N_e\dot Z^2\). The interaction depends on coordinate differences and is unchanged. The well gives

\[
\tfrac12\omega_0^2z_j^2=\tfrac12\omega_0^2(z_j-Z)^2+\omega_0^2Zz_j-\tfrac12\omega_0^2Z^2 .
\]

The two sides agree if \(\ddot Z=-\omega_0^2Z\) and \(\dot\theta=\tfrac12N_e(\dot Z^2-\omega_0^2Z^2)\). The density is then \(n_0(z-Z)\). For a small amplitude \(\xi\),

\[
\delta n=-\xi\,n_0'(z),\qquad \omega=\omega_0 .
\]

The same construction applied to the Kohn-Sham orbitals works if the Hartree and xc potentials move with the density. The Hartree potential does. Since the density and initial state fix the potential up to a function of time, the exact xc potential must do so too: \(\delta v_{xc}=-\xi v_{xc}'\). Therefore, up to a constant in space,

\[
\int f_{xc}(z,z',\omega_0)\,n_0'(z')\,dz'=v_{xc}'(z).
\]

In the adiabatic LDA, \(v_{xc}\) is a function of the local density and the chain rule gives \(v_{xc}'=f(n_0,0)\,n_0'\), with \(f(n,0)=d^2(n\varepsilon_{xc})/dn^2\). The condition holds. The Gross-Kohn kernel, used on the same LDA ground state, leaves the remainder \(\Delta f\,n_0'\), where

\[
\Delta f(z,\omega)=f(n_0(z),\omega)-f(n_0(z),0).
\]

This remainder is odd in \(z\), so it could be a constant only by vanishing. It does not vanish, because \(\mathrm{Im}f<0\) for \(\omega>0\).

Here \(f(n,0)\) means the compressibility value, as in the original Gross-Kohn construction. Taking \(q\to0\) before \(\omega\to0\) in the uniform gas leaves an additional shear stiffness, which this model omits.

**Force balance**

Let \(D=\int z\,\delta n\,dz\). Ehrenfest's theorem for the Kohn-Sham electrons reads

\[
\frac{d^2}{dt^2}\int z\,n\,dz=-\int n\,\partial_zv_s\,dz .
\]

Linearize the three parts of the force.

- Well: \(-\int\delta n\,\omega_0^2z\,dz=-\omega_0^2D\).
- Hartree: \(\partial_zv_H=-2\pi\int\mathrm{sgn}(z-z')n(z')dz'\). The force \(-\int n\,\partial_zv_H\,dz\) is a double integral of an antisymmetric function, hence zero for every \(n\), and so is its linear part.
- Exchange-correlation: integrate the second term by parts, with \(n_0\to0\) at both ends:

\[
\begin{aligned}
-\int\delta n\,v_{xc}'\,dz-\int n_0\,\partial_z[f(n_0,\omega)\delta n]\,dz
&=-\int\delta n\,f(n_0,0)n_0'\,dz+\int n_0'f(n_0,\omega)\delta n\,dz\\
&=\int n_0'\,\Delta f\,\delta n\,dz .
\end{aligned}
\]

The left side of the equation of motion is \(-\omega^2D\). For any Gross-Kohn mode with \(D\ne0\),

\[
\boxed{\;\omega^2-\omega_0^2=-\frac{\int n_0'\,\Delta f(z,\omega)\,\delta n\,dz}{\int z\,\delta n\,dz}\;}
\]

The numerator is a net force of the electron gas on itself, which Newton's third law forbids.

**First-order shift and damping**

To use the identity you need \(\delta n\). Let \(p\) label a pair of real subband orbitals \(\phi_j,\phi_k\) with energy difference \(\omega_p>0\), sheet-density difference \(\alpha_p=N_j-N_k>0\), and product \(\rho_p=\phi_j\phi_k\). Let \(r\) be the off-diagonal element of the one-particle density matrix and \(V_p=\int\rho_p\,\delta v_s\,dz\). Its linear equation of motion is

\[
i\dot r=\omega_pr+\alpha_pV_p .
\]

For a real perturbation, the real and imaginary parts of \(r=x+iy\) obey \(\dot x=\omega_py\) and \(\dot y=-\omega_px-\alpha_pV_p\). The density is \(\delta n=\sum_pc_p\rho_p\) with \(c_p=2x\), so

\[
\ddot c_p+\omega_p^2c_p=-2\alpha_p\omega_pV_p .
\]

In a free oscillation \(V_p=\sum_qK_{pq}c_q\), where \(K_{pq}\) is the Hartree-plus-xc kernel between \(\rho_p\) and \(\rho_q\). Setting \(c_p=\sqrt{\alpha_p\omega_p}\,F_p\) gives

\[
\sum_q\left[\omega_p^2\delta_{pq}+2\sqrt{\alpha_p\omega_p}\,K_{pq}\sqrt{\alpha_q\omega_q}\right]F_q=\omega^2F_p .
\]

Without \(\Delta f\) this matrix is real and symmetric, and its Kohn mode is rigid. If that eigenvalue is isolated, adding \(\Delta f\) changes the eigenvector by \(O(\Delta f)\). Since \(\omega-\omega_0\) is itself \(O(\Delta f)\), replacing \(\Delta f(\omega)\) by \(\Delta f(\omega_0)\) also changes \(\omega^2\) only at second order in \(\Delta f\). So put \(\delta n=-\xi n_0'\) into the identity. Its dipole is \(D=-\xi\int zn_0'dz=\xi N\), and the two minus signs in the numerator cancel:

\[
\boxed{\;\omega^2\simeq\omega_0^2+S,\qquad S=\frac1N\int\Delta f(z,\omega_0)\,[n_0'(z)]^2dz\;}
\]

For \(|S|\ll\omega_0^2\), \(\omega-\omega_0\simeq S/(2\omega_0)\).

Since \(\mathrm{Im}f<0\), \(\mathrm{Im}\,S<0\): the kernel damps a mode that should live forever. The weight \((n_0')^2\) places the error where the density varies. If electrons are added at fixed \(\omega_0\), so that the electron slab widens, and the edge profile stops changing, the integral saturates and \(S\) falls as \(1/N\).

**The kernel used for numbers**

The Gross-Kohn parametrization is \(\mathrm{Im}f=a\omega/(1+b\omega^2)^{5/4}\), with \(a,b\) depending on \(n\). Two inputs define it, which I take as given: the high-frequency law \(\mathrm{Im}f\to-c\,\omega^{-3/2}\) with \(c=23\pi/15\), and the third-moment limit

\[
f_\infty=-\tfrac45n^{2/3}\frac{d}{dn}\frac{\varepsilon_{xc}}{n^{2/3}}+6n^{1/3}\frac{d}{dn}\frac{\varepsilon_{xc}}{n^{1/3}} .
\]

Let \(G=f_\infty-f(n,0)\) and \(x=\sqrt b\,\omega\), and write \(\mathrm{Im}f=-G\gamma x(1+x^2)^{-5/4}\). The Kramers-Kronig relation at zero frequency requires

\[
-G=\frac2\pi\int_0^\infty\frac{\mathrm{Im}f}{\omega}\,d\omega=-\frac{2G\gamma}{\pi}\int_0^\infty\frac{dx}{(1+x^2)^{5/4}} .
\]

The last integral is \(\sqrt\pi\,\Gamma(3/4)/[2\Gamma(5/4)]\), so \(\gamma=\sqrt\pi\,\Gamma(5/4)/\Gamma(3/4)=1.311\). At high frequency \(\mathrm{Im}f\to-G\gamma b^{-3/4}\omega^{-3/2}\), which fixes \(\sqrt b=(\gamma G/c)^{2/3}\). The real part follows from Kramers-Kronig:

\[
\mathrm{Re}\,\Delta f=G\left[1-\frac{2\gamma}{\pi}\,\mathrm P\!\!\int_0^\infty\frac{t^2\,dt}{(1+t^2)^{5/4}(t^2-x^2)}\right].
\]

The bracket equals \(1-{}_2F_1(1,\tfrac34;\tfrac12;-x^2)\). The numerical check tests this closed form against the integral at three values of \(x\); it also continues the kernel to complex \(\omega\). In the ranges tested (\(10^{-14}\le n\le1\) bohr\(^{-3}\), \(0.01\le x\le100\)), \(G\) and the bracket are positive, so there \(\mathrm{Re}\,S>0\) and the first-order shift is upward.

**A worked well**

Take \(\omega_0=0.3\) hartree and \(N=0.1\) bohr\(^{-2}\), with Dirac exchange and Wigner correlation, \(\varepsilon_c=-0.44/(r_s+7.8)\). These are model parameters, not those of a material. Wigner's formula overestimates the correlation kinetic energy at this density, and \(f_\infty\) is sensitive to it: with the Perdew-Wang 1992 correlation energy, \(f_\infty\) at the central density is \(-2.37\) hartree bohr³ and \(G=7.45\), so the numbers below overstate the memory part. The LDA ground state has three occupied subbands and \(r_s=3.23\) bohr at the centre.

At the centre \(f(n,0)=-9.375\) and \(f_\infty=0.061\) hartree bohr³, so \(G=9.437\). Then

\[
x=\left(\frac{1.311\times9.437}{4.817}\right)^{2/3}\times0.3=0.563,
\]
\[
\mathrm{Im}\,\Delta f=-9.437\times\frac{1.311\times0.563}{(1+0.563^2)^{5/4}}\approx-4.94\ \text{hartree bohr}^3 .
\]

With the real part, \(\Delta f=3.26-4.94i\). At the steepest grid point, \(|z|=6.6\) bohr, it is \(7.32-8.18i\). Integration over the well gives

\[
S=(3.44-2.76i)\times10^{-3}\ \text{hartree}^2,
\]
\[
\frac{S}{2\omega_0}=\frac{(3.4425-2.7576i)\times10^{-3}}{0.6}=(5.74-4.60i)\times10^{-3}\ \text{hartree}.
\]

Keeping the square root gives \(\omega=0.3057-0.0045i\) hartree. Diagonalizing the response matrix, with the kernel evaluated self-consistently at the complex root, gives

\[
\omega=0.3052-0.0035i\ \text{hartree}.
\]

The spurious shift is thus 0.0052 hartree (142 meV), or 1.7% of \(\omega_0\). The amplitude decays at 0.0035 hartree (97 meV), a decay time of 6.8 fs or about 14 periods. With Perdew-Wang correlation throughout, the root is \(0.3036-0.0030i\) hartree, a shift of 1.2%. The meV and fs values assume the bare electron mass and no dielectric screening. Read in GaAs effective units (\(m^*=0.067\), \(\epsilon=12.4\), so one effective hartree is 11.9 meV), the same well has \(\omega_0=3.6\) meV and \(N=1.0\times10^{11}\) cm\(^{-2}\), and the Wigner result becomes a shift of 0.06 meV with a decay time of about 16 ps.

The first-order root misses the full one by 17% of \(|\omega-\omega_0|\), and it overestimates the damping by about 27%. It therefore gives the size of the effect here, not a precise damping rate. With the kernel held at \(\omega_0\) and its memory part scaled to 0.1 and then 0.05 of full strength, the error in \(\omega^2\) falls by a factor 3.97, as a second-order error should.

To test your own code, set \(\Delta f=0\): the mode must return to \(\omega_0\) with \(\delta n\propto n_0'\). In this calculation it does so to within \(10^{-12}\) hartree. Then restore \(\Delta f\) and check the force identity; both sides here give \((3.15-2.17i)\times10^{-3}\) hartree².

**Where the locality goes wrong**

For a displacement field \(u(z)\), continuity gives

\[
\delta n=-\partial_z(n_0u)=-u\,n_0'-n_0\,\partial_zu .
\]

The first term carries the existing profile past a fixed point; the second is compression. In a uniform gas only the second exists, so \(f(n,\omega)\) describes the delayed response to compression. Gross-Kohn applies it to both terms and treats a rigidly moving edge as gas being squeezed.

The density change at one point cannot distinguish the two, but the current can, through the velocity \(j/n_0\). If the memory force per electron is \((1/n_0)\,\partial_z\sigma\), with a stress \(\sigma\) linear in velocity gradients, it vanishes in rigid motion. Its total, \(\int\partial_z\sigma\,dz\), also vanishes for any motion whose stress goes to zero outside the well. Added to the adiabatic LDA, such a current-dependent term leaves the Kohn mode at \(\omega_0\), undamped.

## Table of computed values

```
well frequency w0: 0.3 hartree
sheet density N: 0.1 bohr^-2
equivalent background density w0^2/(4 pi): 0.007162 bohr^-3
slab width N/background: 13.963 bohr
density at centre: 0.0070813 bohr^-3
r_s at centre: 3.2305 bohr
occupied subbands: 3
subband 0 bottom below Fermi level: 0.16145 hartree
subband 0 sheet density: 0.051392 bohr^-2
subband 1 bottom below Fermi level: 0.11495 hartree
subband 1 sheet density: 0.03659 bohr^-2
subband 2 bottom below Fermi level: 0.037755 hartree
subband 2 sheet density: 0.012018 bohr^-2
constant gamma: 1.31103
constant c: 4.81711
centre: z: 0 bohr
centre: density: 0.0070813 bohr^-3
centre: f(0): -9.3754 hartree bohr^3
centre: f(infinity): 0.061412 hartree bohr^3
centre: f(w0)-f(0): 3.2559 -4.9359 i hartree bohr^3
steepest point: z: 6.6 bohr
steepest point: density: 0.0039818 bohr^-3
steepest point: f(0): -14.001 hartree bohr^3
steepest point: f(infinity): 0.53263 hartree bohr^3
steepest point: f(w0)-f(0): 7.318 -8.1805 i hartree bohr^3
integral of (dn0/dz)^2: 2.9842e-05 bohr^-7
S: 0.0034425 -0.0027576 i hartree^2
S/(2 w0): 0.0057375 -0.0045959 i hartree
first-order root sqrt(w0^2+S): 0.30572 -0.00451 i hartree
adiabatic LDA: |w-w0|: 7.2e-13 hartree
adiabatic LDA: relative deviation from rigid motion: 6.7e-11
Gross-Kohn root w: 0.30523 -0.0035478 i hartree
force identity: w^2-w0^2 from the mode density: 0.00315 -0.0021658 i hartree^2
w^2-w0^2 from the response matrix: 0.00315 -0.0021658 i hartree^2
spurious shift Re w - w0: 0.005226 hartree
spurious shift in meV: 142.2 meV
relative shift: 1.74 percent
amplitude damping rate -Im w: 0.003548 hartree
damping rate in meV: 96.54 meV
amplitude decay time: 6.818 fs
oscillation periods in one decay time: 13.7
first-order error relative to |w-w0|: 17 percent
error ratio on halving the memory part: 3.97
relative change of S on the coarser grid: 5.5e-06
```
